\section{Wandering and stiffness of a model $S_B$ step}

\subsection{Problem}

The label $S_B$ denotes a single-layer step on Si(001) whose edge is perpendicular to the dimer rows of the upper terrace. An isolated step of this kind is represented by a lattice model in equilibrium at $T=900$~K. The model has a square cell of assumed side $a=0.8$~nm and an assumed effective kink energy $\varepsilon=0.15$~eV. Both parameters are independent of temperature, and the numerical results are those of the model.

The $y$ axis runs along the mean step direction, and $x$ is the in-plane coordinate perpendicular to it. The edge has one position $x_j$ in each column $j$, so overhangs are excluded. Between neighbouring columns it is displaced by
\begin{equation}
 x_{j}-x_{j-1}=a\,n_j,\qquad n_j=0,\pm1,\pm2,\ldots
 \label{eq:kink}
\end{equation}
A displacement with $n_j\neq0$ is a kink of length $|n_j|$, and it costs the energy $|n_j|\varepsilon$. There is no additional corner energy, and kinks in different columns do not interact. For $N$ columns the step energy is therefore
\begin{equation}
 E=N E_0+\varepsilon\sum_{j=1}^{N}|n_j| ,
 \label{eq:energy}
\end{equation}
where $E_0$ is the energy of a straight edge per column. One end of the step is held at $x_0$, and the other end is free. The step has $N=250$ columns, hence the projected length $L=Na=200$~nm.

\begin{enumerate}
\item[(a)] Find the kink-length distribution, the fraction of columns that contain a kink, and $\langle n^2\rangle$.
\item[(b)] Find the root-mean-square displacement $W$ of the free end relative to the fixed end.
\item[(c)] Derive the step stiffness $B$ from the orientation dependence of the step free energy, relate it to the wandering, and evaluate it.
\item[(d)] Find the stiffness that results if kinks with $|n|\geq2$ are forbidden while $\varepsilon$, $a$ and $T$ stay the same.
\item[(e)] A second step, described by the same model with the same $a$, $T$ and $L$ but an unknown kink energy, has the made-up reading $W_{\mathrm r}=6.5\pm0.3$~nm for its root-mean-square end displacement. Find its stiffness and its effective kink energy, with their first-order uncertainties.
\end{enumerate}

\subsection{Solution}

\subsubsection*{(a) Kink statistics}

The thermal energy is $k_{\mathrm B}T=77.6$~meV. Define
\begin{equation}
 s=\frac{\varepsilon}{k_{\mathrm B}T}=1.93,\qquad
 q=e^{-s}=0.145.
 \label{eq:sq}
\end{equation}
The energy \eqref{eq:energy} is a sum over columns, and the free end imposes no condition on $\sum_j n_j$. The Boltzmann weight thus factorizes, and the $n_j$ are independent with the common distribution
\begin{equation}
 P(n)=\frac{q^{|n|}}{z_0},\qquad
 z_0=\sum_{n=-\infty}^{\infty}q^{|n|}
 =1+\frac{2q}{1-q}=\frac{1+q}{1-q}.
 \label{eq:P}
\end{equation}
The geometric series converges because $\varepsilon>0$ gives $0<q<1$. The constant $E_0$ has cancelled from $P(n)$.

The probability that a column contains a kink is
\begin{equation}
 1-P(0)=1-\frac{1-q}{1+q}=\frac{2q}{1+q}=0.253.
 \label{eq:fraction}
\end{equation}
The mean distance between columns that contain kinks, measured along $y$, is $a$ divided by this probability, or $3.17$~nm.

For the second moment, introduce the generating function
\begin{equation}
 z(t)=\sum_{n=-\infty}^{\infty}q^{|n|}e^{tn},\qquad |t|<s .
 \label{eq:gendef}
\end{equation}
Summing the terms with $n\geq0$ and $n<0$ separately gives
\begin{align}
 z(t)&=\frac{1}{1-qe^{t}}+\frac{qe^{-t}}{1-qe^{-t}}\nonumber\\
 &=\frac{1-q^2}{1-2q\cosh t+q^2}.
 \label{eq:gen}
\end{align}
The first derivative of $\ln z$ is
\begin{equation}
 \frac{d\ln z}{dt}=\frac{2q\sinh t}{1-2q\cosh t+q^2}.
 \label{eq:firstder}
\end{equation}
It vanishes at $t=0$, so $\langle n\rangle=0$. The second derivative at $t=0$ is then the second moment:
\begin{equation}
 \langle n^2\rangle=\left.\frac{d^2\ln z}{dt^2}\right|_{t=0}
 =\frac{2q}{(1-q)^2}.
 \label{eq:second}
\end{equation}
Division of numerator and denominator by $q$ turns the denominator into
$(q^{-1/2}-q^{1/2})^2=4\sinh^2(s/2)$. Hence
\begin{equation}
 \langle n^2\rangle=\frac{1}{2\sinh^2\!\left(\varepsilon/2k_{\mathrm B}T\right)}
 =0.395.
 \label{eq:n2}
\end{equation}

Kinks of unit length contribute $2P(1)=2q(1-q)/(1+q)$ to this moment. Their share is
\begin{equation}
 \frac{2P(1)}{\langle n^2\rangle}=\frac{(1-q)^3}{1+q}=0.547,
 \label{eq:share}
\end{equation}
and longer kinks supply the remaining share, $0.453$.

\subsubsection*{(b) Displacement of the free end}

By \eqref{eq:kink}, the end displacement is the sum of $N$ independent increments:
\begin{equation}
 x_N-x_0=a\sum_{j=1}^{N}n_j .
\end{equation}
In its square, every cross term has the average $\langle n_i\rangle\langle n_j\rangle=0$ for $i\neq j$. The $N$ diagonal terms remain, so
\begin{equation}
 W^2=\langle(x_N-x_0)^2\rangle=Na^2\langle n^2\rangle
 =aL\langle n^2\rangle .
 \label{eq:W2}
\end{equation}
With \eqref{eq:n2} this becomes
\begin{equation}
 W^2=\frac{aL}{2\sinh^2(\varepsilon/2k_{\mathrm B}T)} .
 \label{eq:W2s}
\end{equation}
The product $aL$ has the unit nm$^2$, and the hyperbolic factor is dimensionless. The mean-square displacement is $W^2=63.2$~nm$^2$, and its root is
\begin{equation}
 W=7.95\ \mathrm{nm}.
\end{equation}
Because $W^2$ is proportional to $L$, a step four times as long has twice this root-mean-square displacement.

\subsubsection*{(c) Stiffness}

Let $\beta(\theta)$ be the step free energy per unit length of an edge inclined at the angle $\theta$ to the $y$ axis. The stiffness at the close-packed orientation $\theta=0$ is defined by
\begin{equation}
 B=\beta(0)+\beta''(0),
 \label{eq:Bdef}
\end{equation}
where primes on $\beta$ denote derivatives with respect to $\theta$. An edge of mean slope $p=\tan\theta$ has the length $1/\cos\theta$ per unit length along $y$. Its free energy per unit projected length is therefore
\begin{equation}
 f(p)=\frac{\beta(\theta)}{\cos\theta}.
 \label{eq:proj}
\end{equation}
To second order in $p$, one has $\theta=p$ and $1/\cos\theta=1+p^2/2$. The expansion of \eqref{eq:proj} is
\begin{equation}
 f(p)=\beta(0)+\beta'(0)p
 +\tfrac12\left[\beta(0)+\beta''(0)\right]p^2+\ldots
 \label{eq:expand}
\end{equation}
Thus $B=f''(0)$, and the stiffness follows from the free energy at fixed mean slope.

That free energy is obtained in the limit of many columns by weighting each increment with an additional factor $e^{tn}$. The parameter $t$ is chosen so that the mean increment equals the prescribed slope:
\begin{equation}
 p=\langle n\rangle_t=\frac{d\ln z}{dt}.
 \label{eq:slope}
\end{equation}
The slope equals the mean of $n$ because an increment $an$ in $x$ occurs over the distance $a$ in $y$. As $t$ runs from $-s$ to $s$, \eqref{eq:firstder} increases from $-\infty$ to $\infty$, so each slope corresponds to one value of $t$. The Legendre transform then gives
\begin{equation}
 f(p)=\frac{E_0}{a}+\frac{k_{\mathrm B}T}{a}\left[t\,p-\ln z(t)\right].
 \label{eq:legendre}
\end{equation}
In the first derivative, the terms with $dt/dp$ cancel by \eqref{eq:slope}, which leaves
\begin{equation}
 f'(p)=\frac{k_{\mathrm B}T}{a}\,t .
\end{equation}
A second differentiation gives
\begin{equation}
 f''(p)=\frac{k_{\mathrm B}T}{a}\frac{dt}{dp}
 =\frac{k_{\mathrm B}T}{a}
 \left(\frac{d^2\ln z}{dt^2}\right)^{-1}.
\end{equation}
Zero slope corresponds to $t=0$. With \eqref{eq:second} and \eqref{eq:n2}, the stiffness is
\begin{equation}
 B=\frac{k_{\mathrm B}T}{a\langle n^2\rangle}
 =\frac{2k_{\mathrm B}T}{a}
 \sinh^2\!\left(\frac{\varepsilon}{2k_{\mathrm B}T}\right).
 \label{eq:B}
\end{equation}
The straight-edge energy $E_0$ shifts $f$ by a constant and does not enter $B$.

Elimination of $\langle n^2\rangle$ between \eqref{eq:W2} and \eqref{eq:B} yields the wandering law
\begin{equation}
 \boxed{\;\langle[x(L)-x(0)]^2\rangle=\frac{k_{\mathrm B}T}{B}\,L\;}
 \label{eq:law}
\end{equation}
for every $L$ that is a positive integer multiple of $a$.

The same law follows from the quadratic energy functional
\begin{equation}
 H=\frac{B}{2}\int_0^L\left(\frac{dx}{dy}\right)^2dy .
\end{equation}
Divide $L$ into $M$ intervals of length $d=L/M$, with the displacement $u$ across each interval. The weight of one displacement is $\exp[-Bu^2/(2k_{\mathrm B}Td)]$, a Gaussian of variance $k_{\mathrm B}Td/B$. The $M$ independent displacements have the total variance $k_{\mathrm B}TL/B$, which does not depend on $M$. The lattice step and the quadratic functional therefore have the same mean-square end displacement when $B$ is given by \eqref{eq:B}.

The prefactor in \eqref{eq:B} is
\begin{equation}
 \frac{2k_{\mathrm B}T}{a}=0.194\ \mathrm{eV\,nm^{-1}},
\end{equation}
and $\sinh^2(s/2)=1.27$. Their product is
\begin{equation}
 B=0.245\ \mathrm{eV\,nm^{-1}} .
\end{equation}
An energy per length is the correct unit: $k_{\mathrm B}TL/B$ then has the unit nm$^2$, as \eqref{eq:law} requires.

\subsubsection*{(d) Unit kinks alone}

If $n$ takes the values $-1$, $0$ and $1$, the normalizing sum is $1+2q$, and the second moment is
\begin{equation}
 \langle n^2\rangle_1=\frac{2q}{1+2q}.
 \label{eq:restricted}
\end{equation}
The generating function of this restricted model is $1+2q\cosh t$. The Legendre argument of part (c) applies near zero slope with this function in place of $z(t)$, so the stiffness is
\begin{equation}
 B_1=\frac{k_{\mathrm B}T}{a\langle n^2\rangle_1}
 =\frac{k_{\mathrm B}T}{2a}\left(e^{\varepsilon/k_{\mathrm B}T}+2\right)
 =0.432\ \mathrm{eV\,nm^{-1}} .
 \label{eq:B1}
\end{equation}
Its ratio to the unrestricted value is
\begin{equation}
 \frac{B_1}{B}=\frac{1+2q}{(1-q)^2}=1.76.
 \label{eq:ratio}
\end{equation}
For $0<q<1$ the numerator exceeds one and the denominator is less than one, so the restriction raises the stiffness at every positive temperature. As $T\to0$ at fixed $\varepsilon>0$, $q\to0$ and the ratio tends to one.

\subsubsection*{(e) Kink energy from a displacement}

The wandering law \eqref{eq:law} gives the stiffness of the second step directly:
\begin{equation}
 B_{\mathrm r}=\frac{k_{\mathrm B}TL}{W_{\mathrm r}^2}
 =0.367\ \mathrm{eV\,nm^{-1}} .
\end{equation}
Since $B_{\mathrm r}\propto W_{\mathrm r}^{-2}$, the first-order uncertainty is
\begin{equation}
 \delta B_{\mathrm r}=2B_{\mathrm r}\frac{\delta W_{\mathrm r}}{W_{\mathrm r}}
 =0.034\ \mathrm{eV\,nm^{-1}} .
\end{equation}

The kink energy follows by solving \eqref{eq:W2s} for $\varepsilon$ and taking the positive root:
\begin{equation}
 \varepsilon_{\mathrm r}=2k_{\mathrm B}T\,
 \operatorname{arsinh}\!\left(\frac{\sqrt{aL/2}}{W_{\mathrm r}}\right)
 =0.174\ \mathrm{eV}.
 \label{eq:inverse}
\end{equation}
The argument of the inverse function is a ratio of two lengths and equals $1.38$.

For the uncertainty, \eqref{eq:W2s} shows that $W$ is proportional to $1/\sinh(\varepsilon/2k_{\mathrm B}T)$ at fixed $a$, $L$ and $T$. Its logarithmic derivative is
\begin{equation}
 \frac{d\ln W}{d\varepsilon}
 =-\frac{1}{2k_{\mathrm B}T}
 \coth\!\left(\frac{\varepsilon}{2k_{\mathrm B}T}\right).
\end{equation}
Inversion of this derivative gives the magnitude
\begin{equation}
 \delta\varepsilon_{\mathrm r}=2k_{\mathrm B}T
 \tanh\!\left(\frac{\varepsilon_{\mathrm r}}{2k_{\mathrm B}T}\right)
 \frac{\delta W_{\mathrm r}}{W_{\mathrm r}}
 =5.8\ \mathrm{meV}.
\end{equation}
The second step has a larger kink energy than the first. The difference, $24.3$~meV, exceeds the uncertainty that follows from the reading.

\subsection{Results}

\begin{center}
\begin{tabular}{lll}
Quantity & Value & Unit\\
\hline
Fraction of columns with a kink & $0.253$ & --\\
$\langle n^2\rangle$ & $0.395$ & --\\
$W$ for $L=200$ nm & $7.95$ & nm\\
$B$, unrestricted kinks & $0.245$ & eV\,nm$^{-1}$\\
$B_1$, unit kinks alone & $0.432$ & eV\,nm$^{-1}$\\
$B_{\mathrm r}$, second step & $0.367$ & eV\,nm$^{-1}$\\
$\varepsilon_{\mathrm r}$, second step & $0.174$ & eV
\end{tabular}
\end{center}